**Filling of a grain boundary from two grains: numerical tests and a phosphorus-in-iron example**

The program tests the law C_b/(αc₀) = 1 − exp(s²) erfc(s), with s = 2√(Dt)/(αd). Here C_b is the boundary concentration, c₀ the initial grain concentration, α the segregation ratio, d the boundary width, D the grain diffusivity and t the time. A finite-volume model of both grains and a resolved boundary, advanced by diagonalization, is asserted to reproduce the filling, the concentration profile, the early square-root exponent, the early independence of α, the effect of initial content and the final depletion of finite slab grains. Further assertions cover the Laplace transform, solute conservation, the early and late bounds, and an integral equation solved with and without site saturation. At the times compared, the filling in the two-grain model differs from the formula by at most 7.1 × 10⁻⁵, relative to the formula. For rough typical inputs at 800 K, the output shows half filling after 63 h and 90% filling after about 3300 h. It also sizes several neglected effects; among the changes to the final phosphorus content that it prints, competition from carbon is the largest, for ten atomic ppm left dissolved in the grains at equilibrium. The total carbon content is then higher: in equiaxed grains with a mean intercept of 20 µm, the boundaries hold a further 25 atomic ppm or so, counted over the whole metal.

## Numerical check

```python
"""
RESULT UNDER TEST: filling of an initially empty grain boundary from two grains
    C_b/(alpha*c0) = F(s) = 1 - exp(s^2)*erfc(s),  s = 2*sqrt(D*t)/(alpha*d)
and its initial form C_b = (4*c0/d)*sqrt(D*t/pi).
C_b: boundary concentration      c0: initial grain concentration
alpha: constant ratio of boundary to adjoining grain concentration
d: boundary width    D: grain diffusivity    t: time
tau = alpha^2*d^2/(4*D), so that s = sqrt(t/tau).
Lengths are in nm, times in s, energies in eV, concentrations in atomic fractions.
The example is phosphorus in ferritic iron with round, rough typical inputs.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfcx   # erfcx(s) = exp(s^2)*erfc(s)

K_B = constants.k / constants.e   # eV/K
HOUR = constants.hour             # s
ROOT_PI = np.sqrt(np.pi)

# ---------- inputs of the example ----------
temperature = 800.0
width = 0.5
c0 = 5.0e-5
seg_energy = 0.5
prefactor_cm2 = 1.0
act_energy = 2.3
grain_size = 20000.0
anneal_temperature = 1100.0
carbon_energy = 0.8


def ratio(T, energy=seg_energy):
    return np.exp(energy / (K_B * T))


def diffusivity(T):
    return prefactor_cm2 * 1e14 * np.exp(-act_energy / (K_B * T))


def fill_time(T, energy=seg_energy):
    return (ratio(T, energy) * width) ** 2 / (4 * diffusivity(T))


def filled(s):
    return 1.0 - erfcx(s)


alpha = ratio(temperature)
D = diffusivity(temperature)
tau = fill_time(temperature)


def grain_deficit(x, t):
    """(c0 - C)/c0 in the grain at distance x from the boundary."""
    length = np.sqrt(D * t)
    arg = x / (2 * length) + 2 * length / (alpha * width)
    return np.exp(-x**2 / (4 * D * t)) * erfcx(arg)


# ---------- independent model: both grains and a resolved boundary ----------
def two_grain_model(times, seg_ratio, start=0.0):
    """Finite volumes; returns cell centres, boundary mask, activity C/(K*c0).

    K is seg_ratio in the boundary and 1 in the grains. Outer ends are closed.
    """
    n_grain, n_slab, growth = 300, 10, 1.03
    j = np.arange(n_grain + 1)
    outer = 0.5 * grain_size * (growth**j - 1) / (growth**n_grain - 1)
    right = width / 2 + outer
    slab = np.linspace(-width / 2, width / 2, n_slab + 1)
    faces = np.concatenate([-right[::-1], slab[1:-1], right])
    dx = np.diff(faces)
    centre = 0.5 * (faces[1:] + faces[:-1])
    inside = np.abs(centre) < width / 2
    K = np.where(inside, seg_ratio, 1.0)
    resistance = dx / (2 * D * K)
    link = 1.0 / (resistance[1:] + resistance[:-1])
    diagonal = np.zeros(len(dx))
    diagonal[:-1] += link
    diagonal[1:] += link
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    root = np.sqrt(K * dx)
    values, vectors = np.linalg.eigh(matrix / np.outer(root, root))
    initial = np.where(inside, start, 1.0)
    weights = vectors.T @ (root * initial)
    decay = np.exp(-np.outer(values, np.atleast_1d(times)))
    activity = (vectors @ (weights[:, None] * decay)) / root[:, None]
    return centre, inside, activity


s_test = np.array([0.03, 0.1, 0.3, 1.0, 2.0, 3.0])
centre, inside, activity = two_grain_model(s_test**2 * tau, alpha)
model_fill = activity[inside].mean(axis=0)
model_error = np.max(np.abs(model_fill / filled(s_test) - 1))
assert model_error < 2e-3

# concentration profile in the grain at t = tau
right_grain = centre > width / 2
profile_error = np.max(np.abs(
    activity[right_grain, 3]
    - (1 - grain_deficit(centre[right_grain] - width / 2, tau))))
assert profile_error < 2e-3

# initial exponent, and initial uptake independent of the segregation ratio
early = np.array([1e-4, 4e-4, 10.0]) * tau
_, mask, act1 = two_grain_model(early, alpha)
_, _, act2 = two_grain_model(early, 2 * alpha)
uptake1 = alpha * act1[mask].mean(axis=0)
uptake2 = 2 * alpha * act2[mask].mean(axis=0)
exponent = np.log(uptake1[1] / uptake1[0]) / np.log(4.0)
assert abs(exponent - 0.5) < 0.01       # finite-time correction is below 0.01
assert abs(uptake2[0] / uptake1[0] - 1) < 0.01
assert uptake2[2] / uptake1[2] > 1.3    # the ratio does matter late
early_law = 4 / width * np.sqrt(D * early[0] / np.pi)
assert abs(uptake1[0] / early_law - 1) < 0.015

# boundary with initial content
start = ratio(anneal_temperature) / alpha
_, mask, act = two_grain_model(s_test**2 * tau, alpha, start)
assert np.allclose(act[mask].mean(axis=0),
                   1 - (1 - start) * erfcx(s_test), rtol=2e-3)

# final depletion of grains of finite thickness
_, mask, act = two_grain_model([5e8], alpha)
slab_final = 1 / (1 + alpha * width / grain_size)
assert abs(act[mask].mean() - slab_final) < 1e-3

# ---------- Laplace transform and conservation, by quadrature ----------
for a, p in [(0.5, 1.0), (2.0, 0.7), (1.0, 3.0)]:
    # t = y^2 removes the square-root behaviour at t = 0
    left = quad(lambda y: 2 * y * np.exp(-p * y * y) * erfcx(a * y),
                0, np.inf)[0]
    assert abs(left - 1 / (np.sqrt(p) * (np.sqrt(p) + a))) < 1e-8
for s in (0.2, 1.0, 3.0):
    t = s**2 * tau
    length = np.sqrt(D * t)
    lost = 2 * length * quad(lambda y: grain_deficit(y * length, t), 0, 20)[0]
    assert abs(lost / (width * alpha * filled(s)) - 1) < 1e-7

# ---------- early and late bounds ----------
s_grid = np.logspace(-3, 2, 400)
assert np.all(filled(s_grid) <= 2 * s_grid / ROOT_PI)
assert np.all(filled(s_grid) >= 2 * s_grid / ROOT_PI - s_grid**2)
late = 1 / (ROOT_PI * s_grid)
assert np.all(erfcx(s_grid) <= late)
assert np.all(erfcx(s_grid) >= late * (1 - 1 / (2 * s_grid**2)))


# ---------- integral equation, with or without site saturation ----------
def integral_fill(end, kappa, n=400):
    """C_b/(alpha*c0) at t = end*tau; kappa = alpha*c0 sets saturation.

    Product integration, with the unknown linear in time on each interval.
    """
    time = end * (np.arange(n + 1) / n) ** 2
    step = np.diff(time)
    drive = np.ones(n + 1)      # 1 - C(0,t)/c0
    phi = 0.0
    for m in range(1, n + 1):
        A = time[m] - time[:m]
        B = time[m] - time[1:m + 1]
        whole = 2 * (np.sqrt(A) - np.sqrt(B))
        upper = (A * whole - 2 / 3 * (A**1.5 - B**1.5)) / step[:m]
        weight = np.zeros(m + 1)
        weight[:-1] += whole - upper
        weight[1:] += upper
        weight /= ROOT_PI
        known = weight[:-1] @ drive[:m]

        def residual(f):
            return f - known - weight[-1] * (1 - f / (1 - kappa * f))

        phi = brentq(residual, 0.0, 1 / (1 + kappa), xtol=1e-13)
        drive[m] = 1 - phi / (1 - kappa * phi)
    return phi


for end in (0.01, 1.0, 9.0):
    assert abs(integral_fill(end, 0.0) / filled(np.sqrt(end)) - 1) < 1e-3
# strong saturation leaves the initial square-root law unchanged
assert abs(integral_fill(1e-4, 1.0) / (2 * 0.01 / ROOT_PI) - 1) < 0.02

# ---------- worked example ----------
kappa = alpha * c0
s_half = brentq(lambda s: filled(s) - 0.5, 0.01, 10)
s_ninety = brentq(lambda s: filled(s) - 0.9, 0.01, 50)
s_ten = brentq(lambda s: 2 * s / ROOT_PI / filled(s) - 1.1, 1e-3, 1)

print("INPUTS (round, rough typical values)")
print(f"temperature: {temperature:.0f} K")
print(f"boundary width d: {width:.1f} nm")
print(f"phosphorus in grains c0: {100*c0:.3f} at.%")
print(f"segregation energy: {seg_energy:.1f} eV")
print(f"diffusion prefactor: {prefactor_cm2:.1f} cm2/s")
print(f"diffusion activation energy: {act_energy:.1f} eV")
print("MAIN RESULTS")
print(f"thermal energy kT: {K_B*temperature:.5f} eV")
print(f"segregation ratio alpha: {alpha:.0f}")
print(f"diffusivity D: {D:.4f} nm2/s")
print(f"alpha*d: {alpha*width:.1f} nm")
print(f"filling time tau: {tau/HOUR:.1f} h = {tau:.3e} s")
print(f"final boundary content alpha*c0: {100*kappa:.2f} at.%")
print("t (h), sqrt(Dt) (nm), s, F, C_b (at.%), sqrt law (at.%)")
for hours in (1, 10, 100, 1000):
    t = hours * HOUR
    s = np.sqrt(t / tau)
    root_law = 4 * c0 / width * np.sqrt(D * t / np.pi)
    print(f"{hours:5d} {np.sqrt(D*t):8.1f} {s:7.4f} {filled(s):7.4f} "
          f"{100*kappa*filled(s):6.3f} {100*root_law:7.3f}")
print(f"sqrt law 10% too high at: t/tau = {s_ten**2:.4f}, "
      f"t = {s_ten**2*tau/HOUR:.2f} h")
print(f"half filled at: s = {s_half:.4f}, t/tau = {s_half**2:.3f}, "
      f"t = {s_half**2*tau/HOUR:.1f} h")
print(f"90% filled at: s = {s_ninety:.3f}, t/tau = {s_ninety**2:.1f}, "
      f"t = {s_ninety**2*tau/HOUR:.0f} h")
print("CHECKS AGAINST THE TWO-GRAIN MODEL")
print(f"largest relative difference in filling: {model_error:.1e}")
print(f"largest profile difference, units of c0: {profile_error:.1e}")
print(f"initial time exponent in the model: {exponent:.4f}")
print("NEGLECTED EFFECTS")
for hours in (100, 1000):
    value = 100 * kappa * integral_fill(hours * HOUR / tau, kappa)
    print(f"C_b with site saturation, {hours} h: {value:.3f} at.%")
print(f"final C_b with site saturation: {100*kappa/(1+kappa):.2f} at.%")
print(f"C_b left by {anneal_temperature:.0f} K anneal: "
      f"{100*kappa*start:.2f} at.%")
s100 = np.sqrt(100 * HOUR / tau)
prefilled = 100 * kappa * (1 - (1 - start) * erfcx(s100))
print(f"C_b from that start after 100 h: {prefilled:.3f} at.%")
print(f"carbon segregation energy (rough): {carbon_energy:.1f} eV")
for ppm in (1, 10):
    carbon = ppm * 1e-6 * ratio(temperature, carbon_energy)
    print(f"final C_b with {ppm} atomic ppm carbon left in grains: "
          f"{100*kappa/(1+kappa+carbon):.2f} at.%")
print(f"grain size: {grain_size/1000:.0f} um")
print(f"final filling, slab grains of that thickness: {slab_final:.4f}")
equiaxed = 1 / (1 + 2 * alpha * width / grain_size)
print(f"final filling, equiaxed, that mean intercept: {equiaxed:.4f}")
print(f"mixing time d^2/(4D) across boundary: {width**2/(4*D):.3f} s")
print(f"tau at 790 K over tau at 800 K: {fill_time(790.0)/tau:.2f}")
print(f"tau factor for 0.05 eV more segregation energy: "
      f"{fill_time(temperature, seg_energy+0.05)/tau:.2f}")
T_use, hours_use = 600.0, 1e5
s_use = np.sqrt(hours_use * HOUR / fill_time(T_use))
print(f"at {T_use:.0f} K: D = {diffusivity(T_use):.2e} nm2/s, "
      f"alpha = {ratio(T_use):.0f}")
print(f"tau at {T_use:.0f} K: {fill_time(T_use)/HOUR:.2e} h")
print(f"C_b from empty after {hours_use:.0e} h at {T_use:.0f} K: "
      f"{100*c0*ratio(T_use)*filled(s_use):.2f} at.%")
print("finished without a failed check")
```

It prints:

```
INPUTS (round, rough typical values)
temperature: 800 K
boundary width d: 0.5 nm
phosphorus in grains c0: 0.005 at.%
segregation energy: 0.5 eV
diffusion prefactor: 1.0 cm2/s
diffusion activation energy: 2.3 eV
MAIN RESULTS
thermal energy kT: 0.06894 eV
segregation ratio alpha: 1412
diffusivity D: 0.3241 nm2/s
alpha*d: 706.0 nm
filling time tau: 106.8 h = 3.846e+05 s
final boundary content alpha*c0: 7.06 at.%
t (h), sqrt(Dt) (nm), s, F, C_b (at.%), sqrt law (at.%)
    1     34.2  0.0968  0.1005  0.709   0.771
   10    108.0  0.3060  0.2695  1.903   2.438
  100    341.6  0.9675  0.5634  3.978   7.708
 1000   1080.1  3.0596  0.8242  5.819  24.376
sqrt law 10% too high at: t/tau = 0.0124, t = 1.32 h
half filled at: s = 0.7691, t/tau = 0.591, t = 63.2 h
90% filled at: s = 5.555, t/tau = 30.9, t = 3296 h
CHECKS AGAINST THE TWO-GRAIN MODEL
largest relative difference in filling: 7.1e-05
largest profile difference, units of c0: 1.6e-05
initial time exponent in the model: 0.4937
NEGLECTED EFFECTS
C_b with site saturation, 100 h: 3.902 at.%
C_b with site saturation, 1000 h: 5.560 at.%
final C_b with site saturation: 6.59 at.%
C_b left by 1100 K anneal: 0.98 at.%
C_b from that start after 100 h: 4.404 at.%
carbon segregation energy (rough): 0.8 eV
final C_b with 1 atomic ppm carbon left in grains: 5.98 at.%
final C_b with 10 atomic ppm carbon left in grains: 3.26 at.%
grain size: 20 um
final filling, slab grains of that thickness: 0.9659
final filling, equiaxed, that mean intercept: 0.9341
mixing time d^2/(4D) across boundary: 0.193 s
tau at 790 K over tau at 800 K: 1.83
tau factor for 0.05 eV more segregation energy: 4.27
at 600 K: D = 4.80e-06 nm2/s, alpha = 15842
tau at 600 K: 9.09e+08 h
C_b from empty after 1e+05 h at 600 K: 0.93 at.%
finished without a failed check
```
